# Ground spins of four diradicals: sublattice counting, disjoint orbitals and Hubbard gaps: a numerical check

```python
"""
Result under test: for half-filled Hubbard models of alternant diradicals,
 (1) ground spin = |nA - nB|/2, with nA, nB the sublattice sizes;
 (2) D = E(singlet) - E(triplet) = 2*Kmin to first order in U, where
     K = U*sum_i f1_i^2 f2_i^2 is minimized over rotations of the two
     nonbonding orbitals f1, f2 (disjoint orbitals: Kmin = 0);
 (3) for disjoint orbitals D = 4 U^2 sum_{a,n} A_an B_an/(e_a - e_n), with
     n, a the bonding and antibonding orbitals, A_an = sum_i f1_i^2 a_i n_i
     and B_an the same with f2.
Energies are in units of the hopping t unless a unit is printed.
"""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.linalg import null_space
from scipy import constants

MOLECULES = {
    "TMM": (4, [(0, 1), (0, 2), (0, 3)]),
    "TME": (6, [(0, 1), (0, 2), (0, 3), (3, 4), (3, 5)]),
    "cyclobutadiene": (4, [(0, 1), (1, 2), (2, 3), (3, 0)]),
    "m-xylylene": (8, [(0, 1), (1, 2), (2, 3), (3, 4), (4, 5), (5, 0),
                       (0, 6), (2, 7)]),
    "pentamethylenepropane": (8, [(0, 1), (0, 2), (0, 3), (3, 4), (3, 5),
                                  (5, 6), (5, 7)]),
}
PENALTY = 0.5  # multiplies total spin squared, lifts triplets by 1 t


def hopping_matrix(n, bonds, strengths=None):
    h = np.zeros((n, n))
    for b, (i, j) in enumerate(bonds):
        h[i, j] = h[j, i] = -1.0 if strengths is None else -strengths[b]
    return h


def sublattice_sizes(h):
    colour, stack = {0: 0}, [0]
    while stack:
        i = stack.pop()
        for j in np.flatnonzero(h[i]):
            if j not in colour:
                colour[j] = 1 - colour[i]
                stack.append(j)
            assert colour[j] != colour[i]  # the frame is alternant
    assert len(colour) == len(h)           # and connected
    ones = sum(colour.values())
    return max(ones, len(h) - ones), min(ones, len(h) - ones)


@lru_cache(maxsize=None)
def transfer_operators(n, k):
    """Matrices of c_i^dagger c_j for k same-spin electrons on n sites."""
    states = [s for s in range(2 ** n) if bin(s).count("1") == k]
    index = {s: a for a, s in enumerate(states)}
    ops = {}
    for i in range(n):
        for j in range(n):
            m = np.zeros((len(states), len(states)))
            for s in states:
                if not (s >> j) & 1:
                    continue
                if i == j:
                    m[index[s], index[s]] = 1.0
                elif not (s >> i) & 1:
                    lo, hi = min(i, j), max(i, j)
                    between = (s >> (lo + 1)) & ((1 << (hi - lo - 1)) - 1)
                    new = s ^ (1 << i) ^ (1 << j)
                    m[index[new], index[s]] = (-1) ** bin(between).count("1")
            ops[i, j] = sp.csr_matrix(m)
    return ops


def hubbard_sector(h, sz):
    """Kinetic part and interaction part in the sector of given Sz."""
    n = len(h)
    up = transfer_operators(n, n // 2 + sz)
    dn = transfer_operators(n, n // 2 - sz)
    du, dd = up[0, 0].shape[0], dn[0, 0].shape[0]
    tu, td = sp.csr_matrix((du, du)), sp.csr_matrix((dd, dd))
    for i, j in zip(*np.nonzero(h)):
        tu = tu + h[i, j] * up[i, j]
        td = td + h[i, j] * dn[i, j]
    kinetic = sp.kron(tu, sp.identity(dd)) + sp.kron(sp.identity(du), td)
    interaction = sp.csr_matrix((du * dd, du * dd))
    for i in range(n):
        interaction = interaction + sp.kron(
            up[i, i] - 0.5 * sp.identity(du), dn[i, i] - 0.5 * sp.identity(dd))
    return kinetic.tocsr(), interaction.tocsr()


def total_spin_squared(n):
    """S^2 in the sector Sz = 0."""
    e = transfer_operators(n, n // 2)
    d = e[0, 0].shape[0]
    s2 = (n // 2) * sp.identity(d * d, format="csr")
    for i in range(n):
        for j in range(n):
            s2 = s2 - sp.kron(e[i, j], e[j, i], format="csr")
    return s2.tocsr()


def lowest(matrix):
    dim = matrix.shape[0]
    if dim <= 400:
        w, v = np.linalg.eigh(matrix.toarray())
        return w[0], v[:, 0]
    start = np.random.default_rng(1).standard_normal(dim)
    w, v = eigsh(matrix, k=1, which="SA", ncv=40, tol=1e-12, v0=start)
    return w[0], v[:, 0]


class Hubbard:
    def __init__(self, h):
        self.sectors = [hubbard_sector(h, m) for m in (0, 1, 2)]
        self.s2 = total_spin_squared(len(h))

    def levels(self, u):
        """Lowest energy with S = 0, with S >= 1 and with S >= 2."""
        kin, inter = self.sectors[0]
        e0, v = lowest((kin + u * inter + PENALTY * self.s2).tocsr())
        assert abs(v @ (self.s2 @ v)) < 1e-8  # really a singlet
        rest = [lowest((k + u * w).tocsr())[0] for k, w in self.sectors[1:]]
        return e0, rest[0], rest[1]

    def gap(self, u):
        e = self.levels(u)
        assert e[1] < e[2] - 1e-9  # the S >= 1 minimum is a triplet
        return e[0] - e[1]


def ground_spin(levels):
    singlet, triplet, quintet = levels
    if singlet < triplet - 1e-9:
        return 0
    return 1 if triplet < min(singlet, quintet) - 1e-9 else 2


def heisenberg_levels(n, bonds):
    """Same three energies for sum over bonds of S_i.S_j."""
    dim = 2 ** n

    def dot(i, j):
        m = -0.25 * np.eye(dim)
        for s in range(dim):
            bi, bj = (s >> i) & 1, (s >> j) & 1
            swapped = s if bi == bj else s ^ (1 << i) ^ (1 << j)
            m[swapped, s] += 0.5
        return m
    ham = sum(dot(i, j) for i, j in bonds)
    s2 = 0.75 * n * np.eye(dim) + 2 * sum(
        dot(i, j) for i in range(n) for j in range(i))
    ups = np.array([bin(s).count("1") for s in range(dim)])
    out = []
    for m in (0, 1, 2):
        pick = np.flatnonzero(ups == n // 2 + m)
        full = ham + 10 * s2 if m == 0 else ham
        out.append(np.linalg.eigvalsh(full[np.ix_(pick, pick)])[0])
    return out


def least_overlap_orbitals(h):
    """Nonbonding pair with the smallest K, and that K/U."""
    f = null_space(h)
    assert f.shape[1] == 2
    x, y = f[:, 0] ** 2 - f[:, 1] ** 2, 2 * f[:, 0] * f[:, 1]
    w, v = np.linalg.eigh([[x @ x, x @ y], [x @ y, y @ y]])
    theta = 0.5 * np.arctan2(-v[0, 0], v[1, 0])
    c, s = np.cos(theta), np.sin(theta)
    f1, f2 = c * f[:, 0] + s * f[:, 1], -s * f[:, 0] + c * f[:, 1]
    scan = min(np.sum((np.cos(a) * f[:, 0] + np.sin(a) * f[:, 1]) ** 2
                      * (np.cos(a) * f[:, 1] - np.sin(a) * f[:, 0]) ** 2)
               for a in np.linspace(0, np.pi / 2, 4001))
    assert abs(scan - w[0] / 4) < 1e-6           # brute-force minimum
    assert abs(np.sum(f1**2 * f2**2) - w[0] / 4) < 1e-12
    return f1, f2, abs(w[0]) / 4


def polarization_coefficient(h, f1, f2):
    """D/U^2 from spin polarization of the bonding core."""
    e, c = np.linalg.eigh(h)
    occ, vir = np.flatnonzero(e < -1e-8), np.flatnonzero(e > 1e-8)
    total = 0.0
    for n in occ:
        for a in vir:
            pair = c[:, a] * c[:, n]
            total += (f1**2 @ pair) * (f2**2 @ pair) / (e[a] - e[n])
    return 4 * total


T_EV, U_EV = 2.5, 5.0
RATIO = U_EV / T_EV
KJ = constants.e * constants.N_A / 1000
SCAN = (0.5, RATIO, 8.0)
print(f"inputs: t = {T_EV} eV, U = {U_EV} eV, U/t = {RATIO}")
print(f"1 eV = {KJ:.3f} kJ/mol; D = E(singlet) - E(triplet)")

first_expected = {"TMM": 1 / 3, "m-xylylene": 1 / 8}
second_expected = {"cyclobutadiene": -1 / 16, "TME": -11 / 432}
models, gaps = {}, {}
for name, (n, bonds) in MOLECULES.items():
    h = hopping_matrix(n, bonds)
    na, nb = sublattice_sizes(h)
    rule = (na - nb) // 2
    model = models[name] = Hubbard(h)
    f1, f2, kmin = least_overlap_orbitals(h)
    disjoint = kmin < 1e-10

    scan_levels = [model.levels(u) for u in SCAN]
    assert all(ground_spin(lv) == rule for lv in scan_levels)
    spin_gaps = [lv[0] - lv[1] for lv in scan_levels]
    heis = heisenberg_levels(n, bonds)
    assert ground_spin(heis) == rule
    heis_gap = heis[0] - heis[1]

    # coefficients of U and U^2 extracted from full diagonalization
    u1, u2 = 0.02, 0.04
    g1, g2 = model.gap(u1), model.gap(u2)
    slope = 2 * g1 / u1 - g2 / u2
    assert abs(slope - 2 * kmin) < 1e-3
    print(f"{name}: nA={na} nB={nb} rule S={rule}, disjoint={disjoint}")
    print(f"  Kmin/U = {kmin:.5f}, 2Kmin/U = {2*kmin:.5f}, "
          f"diag. slope = {slope:.5f}")
    if disjoint:
        curve = 2 * g1 / u1**2 - g2 / u2**2
        coeff = polarization_coefficient(h, f1, f2)
        assert abs(curve - coeff) < 0.01 * abs(coeff)
        assert (coeff > 0) == (rule == 1)
        if name in second_expected:
            assert abs(coeff - second_expected[name]) < 1e-10
        print(f"  D t/U^2: formula {coeff:.6f}, diag. {curve:.6f}")
        estimate = coeff * RATIO**2 * T_EV
    else:
        assert abs(2 * kmin - first_expected[name]) < 1e-10
        estimate = 2 * kmin * U_EV
    if n <= 6:
        big = 100.0
        scaled = model.gap(big) / (4 / big)
        assert abs(scaled - heis_gap) < 0.01 * abs(heis_gap)
        print(f"  D/J: Heisenberg {heis_gap:.4f}, "
              f"Hubbard at U/t=100 {scaled:.4f}")
    else:
        print(f"  D/J: Heisenberg {heis_gap:.4f}")
    print("  D/t at U/t = " + ", ".join(
        f"{u:g}: {g:.5f}" for u, g in zip(SCAN, spin_gaps)))
    gaps[name] = spin_gaps[1] * T_EV
    print(f"  D = {gaps[name]:.4f} eV = {gaps[name]*KJ:.2f} kJ/mol; "
          f"leading order {estimate:.4f} eV")

# symmetry-adapted nonbonding orbitals of m-xylylene do not minimize K
hx = hopping_matrix(*MOLECULES["m-xylylene"])
odd = np.array([0, 0, 0, 1, 0, -1, 1, -1]) / 2
even = np.array([0, 1, 0, 0, 0, 0, -1, -1]) / np.sqrt(3)
assert np.allclose(hx @ odd, 0) and np.allclose(hx @ even, 0)
k_sym = np.sum(odd**2 * even**2)
x_sum = np.sum((odd**2 - even**2) ** 2)
y_sum = np.sum((2 * odd * even) ** 2)
assert abs(k_sym - 1 / 6) < 1e-12 and abs(x_sum - 1 / 4) < 1e-12
print(f"m-xylylene, symmetry orbitals: K/U = {k_sym:.5f}, "
      f"2K/U = {2*k_sym:.5f}")
print(f"  sum x^2 = {x_sum:.5f}, sum y^2 = {y_sum:.5f}")

core = np.linalg.eigvalsh(hopping_matrix(*MOLECULES["TME"]))
core = core[np.abs(core) > 1e-8]
assert np.allclose(core, [-2, -1, 1, 2])
print("TME core orbital energies/t: " + ", ".join(f"{e:.3f}" for e in core))

# bond alternation in cyclobutadiene
strong, weak = 1.2, 0.8
rect = Hubbard(hopping_matrix(*MOLECULES["cyclobutadiene"],
                              strengths=[strong, weak, strong, weak]))
rect_levels = rect.levels(RATIO)
rect_gap = (rect_levels[0] - rect_levels[1]) * T_EV
assert ground_spin(rect_levels) == 0
assert rect_gap < gaps["cyclobutadiene"]
print(f"rectangular cyclobutadiene, hoppings {strong*T_EV:.1f} and "
      f"{weak*T_EV:.1f} eV: D = {rect_gap:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
inputs: t = 2.5 eV, U = 5.0 eV, U/t = 2.0
1 eV = 96.485 kJ/mol; D = E(singlet) - E(triplet)
TMM: nA=3 nB=1 rule S=1, disjoint=False
  Kmin/U = 0.16667, 2Kmin/U = 0.33333, diag. slope = 0.33333
  D/J: Heisenberg 0.5000, Hubbard at U/t=100 0.4997
  D/t at U/t = 0.5: 0.14316, 2: 0.34017, 8: 0.22399
  D = 0.8504 eV = 82.05 kJ/mol; leading order 1.6667 eV
TME: nA=3 nB=3 rule S=0, disjoint=True
  Kmin/U = 0.00000, 2Kmin/U = 0.00000, diag. slope = -0.00001
  D t/U^2: formula -0.025463, diag. -0.025461
  D/J: Heisenberg -0.1011, Hubbard at U/t=100 -0.1010
  D/t at U/t = 0.5: -0.00507, 2: -0.03828, 8: -0.04301
  D = -0.0957 eV = -9.23 kJ/mol; leading order -0.2546 eV
cyclobutadiene: nA=2 nB=2 rule S=0, disjoint=True
  Kmin/U = 0.00000, 2Kmin/U = 0.00000, diag. slope = -0.00001
  D t/U^2: formula -0.062500, diag. -0.062499
  D/J: Heisenberg -1.0000, Hubbard at U/t=100 -0.9970
  D/t at U/t = 0.5: -0.01373, 2: -0.14258, 8: -0.33232
  D = -0.3565 eV = -34.39 kJ/mol; leading order -0.6250 eV
m-xylylene: nA=5 nB=3 rule S=1, disjoint=False
  Kmin/U = 0.06250, 2Kmin/U = 0.12500, diag. slope = 0.12499
  D/J: Heisenberg 0.3592
  D/t at U/t = 0.5: 0.05306, 2: 0.14093, 8: 0.15404
  D = 0.3523 eV = 33.99 kJ/mol; leading order 0.6250 eV
pentamethylenepropane: nA=5 nB=3 rule S=1, disjoint=True
  Kmin/U = 0.00000, 2Kmin/U = 0.00000, diag. slope = -0.00000
  D t/U^2: formula 0.002187, diag. 0.002188
  D/J: Heisenberg 0.0599
  D/t at U/t = 0.5: 0.00076, 2: 0.01254, 8: 0.02410
  D = 0.0313 eV = 3.02 kJ/mol; leading order 0.0219 eV
m-xylylene, symmetry orbitals: K/U = 0.16667, 2K/U = 0.33333
  sum x^2 = 0.25000, sum y^2 = 0.66667
TME core orbital energies/t: -2.000, -1.000, 1.000, 2.000
rectangular cyclobutadiene, hoppings 3.0 and 2.0 eV: D = -1.4226 eV
done: every assertion held
```
